# Peak Internal Quantum Efficiency of an LED in the ABC Model

## What goes wrong without the result

In a light-emitting diode, radiative recombination needs an electron and a hole to meet, so its rate grows as the square of the carrier density. Loss through defects grows in proportion to the density. From these two facts one would conclude that an LED becomes more efficient the harder it is driven. A designer who relied on this would choose a small chip and a large current density.

In the constant-coefficient model of a blue-emitting quantum well treated below, that choice fails. Raising the carrier density tenfold above its best value raises the current density from about 13 to 2500 A/cm², and the share of recombination that gives light falls from 0.76 to 0.39. The missing piece is Auger recombination, which grows as the cube of the density. Defects waste carriers at low density, Auger processes waste them at high density, and the best density lies between. Its position and the efficiency reached there follow from three coefficients.

## The model and the claim

Let electrons and holes have the same density $n$ in the active layer. The number of pairs that recombine per volume and time is taken as

$$R(n)=An+Bn^2+Cn^3 .$$

The first term describes capture by defects, the second emission of a photon, and the third Auger recombination, in which a pair gives its energy to a third carrier. The coefficients $A$, $B$ and $C$ are positive and, for now, independent of $n$.

The internal quantum efficiency is here the radiative share of recombination:

$$\eta(n)=\frac{Bn^2}{An+Bn^2+Cn^3}. \tag{1}$$

If a fraction of the injected carriers never recombines in the active layer, the number of photons per injected electron is $\eta$ times an injection efficiency below one. The claim concerns $\eta$ itself: it has one maximum over all $n>0$, at

$$n_{\rm pk}=\sqrt{\frac{A}{C}},\qquad \eta_{\rm pk}=\frac{B}{B+2\sqrt{AC}}. \tag{2}$$

## First derivation: completing a square

Divide the numerator and denominator of (1) by $n^2$, which is allowed because $n>0$:

$$\eta=\frac{B}{B+L(n)},\qquad L(n)=\frac{A}{n}+Cn .$$

The density now appears in $L$ alone. Since $B$ is a positive constant, $\eta$ is largest where $L$ is smallest.

Both terms of $L$ are positive, so each has a real square root. Expanding the square of the difference of these roots gives

$$\left(\sqrt{\frac{A}{n}}-\sqrt{Cn}\right)^2=\frac{A}{n}-2\sqrt{\frac{A}{n}\,Cn}+Cn=L(n)-2\sqrt{AC}.$$

In the middle term the density has cancelled. Therefore

$$L(n)=2\sqrt{AC}+\left(\sqrt{\frac{A}{n}}-\sqrt{Cn}\right)^2\ \ge\ 2\sqrt{AC}. \tag{3}$$

Equality holds when the square vanishes, which requires $A/n=Cn$, or $n^2=A/C$. This has one positive solution, $n_{\rm pk}=\sqrt{A/C}$. Putting the smallest value $L=2\sqrt{AC}$ into $\eta=B/(B+L)$ gives $\eta_{\rm pk}$ in (2). At every other density the square is positive and $\eta$ is smaller, so the maximum is unique and global.

## Second derivation: comparing rates of growth

The second route asks how fast light and loss grow when the density is raised a little. Form the ratio of the radiative rate to the loss rate:

$$r(n)=\frac{Bn^2}{An+Cn^3},\qquad \eta=\frac{r}{1+r}.$$

Since $d\eta/dr=1/(1+r)^2>0$, efficiency and ratio rise and fall together.

The logarithmic slope $d\ln f/d\ln n=(n/f)\,df/dn$ gives the percentage change of $f$ per percent change of $n$. For $Bn^2$ it is 2. For the loss it is

$$\frac{n\,(A+3Cn^2)}{An+Cn^3}=\frac{1\cdot An+3\cdot Cn^3}{An+Cn^3}. \tag{4}$$

This is the average of the orders 1 and 3, weighted by the share of each process in the loss. Subtracting it from 2 gives

$$\frac{d\ln r}{d\ln n}=\frac{2An+2Cn^3-An-3Cn^3}{An+Cn^3}=\frac{A-Cn^2}{A+Cn^2}. \tag{5}$$

The slope is positive for $n<\sqrt{A/C}$ and negative for $n>\sqrt{A/C}$. The efficiency thus rises up to $n_{\rm pk}=\sqrt{A/C}$ and falls beyond it, which again makes the maximum unique and global.

At this density $An=Cn^3$, so the total loss is $2An$, and

$$\eta_{\rm pk}=\frac{Bn_{\rm pk}^2}{Bn_{\rm pk}^2+2An_{\rm pk}}=\frac{B}{B+2A/n_{\rm pk}}.$$

Here $A/n_{\rm pk}=A\sqrt{C/A}=\sqrt{AC}$, which reproduces (2).

The physical reading is that the peak lies where the loss, taken as a whole, grows as fast as the light. Light has order 2, and a mixture of orders 1 and 3 has average order 2 when the two parts are equal. Each loss then takes the share $(1-\eta_{\rm pk})/2$ of all recombination.

## What each derivation assumes

Both derivations use equal electron and hole densities and $A,C>0$. They differ in what they need beyond that.

The square needs no derivative. It needs the two parts of $L$ to have a product, $AC$, that does not depend on density. Inequality (3) also holds separately at each density, so if the coefficients vary with $n$ it still gives

$$\eta(n)\le\frac{B(n)}{B(n)+2\sqrt{A(n)C(n)}} .$$

This is then a bound at each $n$. In general it no longer locates the maximum, because the right-hand side can itself change with density.

The comparison of slopes needs differentiable rates, but it locates the peak for other rate laws. Suppose first that the cubic loss is replaced by $Dn^m$ with $D>0$. Equating the average order of the loss to 2 gives

$$An+mDn^m=2(An+Dn^m)\quad\Rightarrow\quad (m-2)\,Dn^m=An .$$

A peak exists for $m>2$. The two losses are equal there if $m=3$; for $m=4$ the high-density loss is half the defect loss.

Suppose next that $B$ depends on density, with slope $\beta=d\ln B/d\ln n$, while $A$ and $C$ stay constant. The radiative rate then has slope $2+\beta$. With $x=n/\sqrt{A/C}$, so that $Cn^2/A=x^2$, the loss slope (4) is $(1+3x^2)/(1+x^2)$. A stationary point requires

$$\beta=\frac{1+3x^2}{1+x^2}-2=\frac{x^2-1}{x^2+1}\quad\Rightarrow\quad x^2=\frac{1+\beta}{1-\beta}, \tag{6}$$

with $\beta$ taken at the stationary point and $|\beta|<1$. A radiative coefficient that falls with density moves the peak down, and one that rises moves it up. If all three coefficients share the same density-dependent factor, it cancels from (1) and the peak stays where it was.

## Limits and the shape of the curve

If $C=0$, then $\eta=Bn/(A+Bn)$ rises towards 1 and has no peak. If $A=0$, then $\eta=B/(B+Cn)$ falls from 1 at vanishing density. Formula (2) reflects this: $n_{\rm pk}$ goes to infinity or to zero, and $\eta_{\rm pk}$ tends to 1. When both losses are present, the height depends on one number, $Q=B/\sqrt{AC}$:

$$\eta_{\rm pk}=\frac{Q}{Q+2}.$$

For $Q\gg2$ the shortfall from one is about $2/Q$; for $Q\ll2$ the peak is about $Q/2$.

The same number fixes the whole curve. With $n=x\sqrt{A/C}$ one has $A/n=\sqrt{AC}/x$ and $Cn=x\sqrt{AC}$. Dividing the numerator and denominator of $B/(B+A/n+Cn)$ by $\sqrt{AC}$ gives

$$\eta=\frac{Q}{Q+x+1/x}. \tag{7}$$

Exchanging $x$ and $1/x$ changes nothing, so the curve is symmetric on a logarithmic density axis.

A device is driven by current. In steady state, if every injected pair recombines in a uniformly filled layer of thickness $d$, the current density is $J=qdR$, with $q$ the elementary charge. Because $R$ rises steadily with $n$, each current belongs to one density, and the same maximum appears against current. Using $An_{\rm pk}=Cn_{\rm pk}^3=(A/C)\sqrt{AC}$,

$$J_{\rm pk}=qd\,\frac{A}{C}\left(B+2\sqrt{AC}\right). \tag{8}$$

Since $R=Bn^2/\eta$, equation (7) gives

$$\frac{J}{J_{\rm pk}}=x^2\,\frac{Q+x+1/x}{Q+2}.$$

The fraction is symmetric under $x\to1/x$ but $x^2$ is not, so the curve is not symmetric on a logarithmic current axis. At very low current $J\approx qdAn$ and $\eta\approx Bn/A$, hence $\eta\approx BJ/(qdA^2)$. At very high current $J\approx qdCn^3$ and $\eta\approx B/(Cn)$, hence $\eta\propto J^{-1/3}$. On logarithmic axes the slope therefore tends to 1 on the rise, for $n\ll A/B$ and $n\ll n_{\rm pk}$, and to $-1/3$ on the fall, for $n\gg B/C$ and $n\gg n_{\rm pk}$. These limits are approached slowly: in the example below the slopes at $0.1\,n_{\rm pk}$ and $10\,n_{\rm pk}$ are 0.43 and $-0.23$.

A curve of $\eta$ against $J$ cannot fix all three coefficients, even if $d$ is known. Replace $n$ by $\lambda n$ and $A,B,C$ by $A/\lambda,\ B/\lambda^2,\ C/\lambda^3$: every term of $R$ keeps its value, and so do $J$ and $\eta$. Separate knowledge of the density, or of one coefficient, is needed.

## A blue quantum well

Take one well of thickness 3 nm with round values in the rough range used for blue InGaN LEDs: $A=10^7$ s⁻¹, $B=2\times10^{-11}$ cm³/s and $C=10^{-30}$ cm⁶/s. Then

$$n_{\rm pk}=\sqrt{\frac{10^{7}}{10^{-30}}}\ \text{cm}^{-3}=3.16\times10^{18}\ \text{cm}^{-3},$$

$$\sqrt{AC}=\sqrt{10^{-23}}\ \text{cm}^3/\text{s}=3.16\times10^{-12}\ \text{cm}^3/\text{s},$$

$$\eta_{\rm pk}=\frac{20}{20+2\times3.16}=0.76 .$$

At the peak the radiative rate is $2.00\times10^{26}$ cm⁻³ s⁻¹, and the defect and Auger rates are each $3.16\times10^{25}$ cm⁻³ s⁻¹, or 12% of the total. The sum is $2.63\times10^{26}$ cm⁻³ s⁻¹, so

$$J_{\rm pk}=(1.602\times10^{-19}\ \text{C})(3\times10^{-7}\ \text{cm})(2.63\times10^{26}\ \text{cm}^{-3}\text{s}^{-1})\approx12.6\ \text{A/cm}^2.$$

A direct numerical search for the maximum of (1) with these coefficients also gives $3.162\times10^{18}$ cm⁻³ and 0.7597.

| $n/n_{\rm pk}$ | $J$ (A/cm²) | $\eta$ | light / light at peak |
|---|---|---|---|
| 0.1 | 0.25 | 0.385 | 0.01 |
| 0.3 | 1.36 | 0.635 | 0.09 |
| 1 | 12.6 | 0.760 | 1 |
| 3 | 132 | 0.655 | 9 |
| 10 | 2496 | 0.385 | 100 |

The first and last rows have equal efficiency, as (7) requires, but their currents differ by a factor $10^4$, which is the ratio $x^2/x^{-2}$ for $x=10$. The last row lies outside the range where constant coefficients can be trusted. With the well parameters of the next section, the electron quasi-Fermi level at $10\,n_{\rm pk}$ is $4.4\,kT$ above the subband edge, and the sheet estimate of the screening field, 1.7 MV/cm, exceeds the built-in field. At that density, with $A$ and $C$ fixed, band filling alone lowers $\eta$ from 0.385 to 0.31, while filling and screening together in a well with finite barriers raise it to about 0.6. The last column shows that peak efficiency is not peak output. At three times the peak density the well emits nine times the light, for a little over ten times the current.

To obtain more light at the peak efficiency, one can enlarge the emitting area at fixed $J$, or increase the total active thickness and raise $J$ in proportion. The second remedy works if the added thickness fills uniformly and leaves $A$, $B$ and $C$ unchanged.

Material quality enters through $A$. From $\ln\eta_{\rm pk}=-\ln(1+2\sqrt{AC}/B)$, and because $\sqrt{AC}$ changes by half the relative change of $A$,

$$\frac{\partial\ln\eta_{\rm pk}}{\partial\ln A}=-\frac{\sqrt{AC}}{B+2\sqrt{AC}}=-\frac{1-\eta_{\rm pk}}{2}.$$

Here this is $-0.12$: one percent more defect loss costs 0.12 percent of the peak efficiency. Doubling $A$, with $B$ and $C$ fixed, lowers the peak from 0.76 to 0.69 and moves it up by $\sqrt2$, to $4.5\times10^{18}$ cm⁻³. A peak at higher density can therefore be a sign of a worse material.

## How far the neglected effects move the peak

**Band filling.** The law $Bn^2$ with constant $B$ belongs to dilute carriers. Take one parabolic subband for each carrier, with masses 0.2 (electron) and 1.5 (hole) in units of the free-electron mass, and emission that conserves momentum. Let $n_s=nd$ be the sheet density and $t$ the kinetic energy of a pair divided by $kT$. Then

$$B(n)\propto\frac{kT}{n_s^2}\int_0^\infty f_e f_h\,dt ,$$

where $f_e$ and $f_h$ are the Fermi occupations at equal momentum. At $n_{\rm pk}$ and 300 K the occupation at the band edge is 0.36 for electrons and 0.06 for holes, yet $B$ is only 4% below its low-density value.

An expansion explains this. Let $u_i=n_s/N_i$, with $N_i=m_ikT/(\pi\hbar^2)$, and let $a_i$ be the fraction of the pair energy carried by carrier $i$. With $z_i$ the exponential of the quasi-Fermi level over $kT$, measured from the band edge, $u_i=\ln(1+z_i)$ gives $z_i\approx u_i+u_i^2/2$, and $f_i\approx z_ie^{-a_it}-z_i^2e^{-2a_it}$. Since $a_e+a_h=1$, integration gives to first order

$$\frac{B(n)}{B(0)}\approx1-\sum_{i=e,h}u_i\left(\frac{1}{1+a_i}-\frac12\right).$$

The light electron carries $a_e=1.5/1.7=0.88$ of the energy, so its bracket is only 0.03, against 0.39 for the hole. With $u_e=0.44$ and $u_h=0.06$ the reduction is $0.014+0.023$, or about 4%. With this $B(n)$, and $A$ and $C$ fixed, the peak moves to $3.05\times10^{18}$ cm⁻³ and 0.753, downwards as (6) requires. The result depends on the hole mass for motion in the plane of the well. If that mass is 0.3 instead of 1.5, the reduction of $B$ is about 11%, and the peak lies at $2.9\times10^{18}$ cm⁻³ and 0.74.

**Polarization field.** Nitride wells grown along the polar axis contain a strong built-in field, which pulls electrons and holes to opposite faces. Take 1.5 MV/cm, a rough value. In a well with hard walls the squared electron–hole overlap is then 0.51 instead of 1. The carriers partly screen the field. If they sat as charged sheets on the two faces, with relative permittivity 10, the opposing field at $n_{\rm pk}$ would be $qn_s/(\varepsilon_0\varepsilon_r)=0.17$ MV/cm. Real charge is spread through the well and screens less. With this upper estimate of screening, $B$ at $n_{\rm pk}$ is 10% above its low-density value, and the peak moves to $3.5\times10^{18}$ cm⁻³ and 0.78. This calculation changes $B$ alone; if $A$ and $C$ followed the same overlap, the shift would vanish. With hard walls, filling and screening together give $3.4\times10^{18}$ cm⁻³ and 0.77. Finite barriers let the electron and hole move further apart. The overlap is then smaller and responds more strongly to screening, so the shift in a real well can be much larger. For band offsets of 0.42 eV (electrons) and 0.22 eV (holes), field-free barriers and the same masses, the squared overlap is 0.14; screening alone then raises the peak density by 23% and the peak efficiency to 0.79 when the charge is treated self-consistently, and by 60% and to 0.82 with charged sheets.

**Temperature.** For dilute carriers $f_ef_h=u_eu_he^{-t}$, so the integral equals $n_s^2/(N_eN_h)$ and $B\propto kT/(N_eN_h)\propto1/T$. Heating from 300 to 360 K multiplies $B$ by 0.83. With band filling included and $A$ and $C$ held fixed, the peak efficiency is 0.72. The changes of $A$ and $C$ with temperature are left out, so this is a partial estimate.

**Leakage.** Some electrons have enough energy to leave the well. For a chosen barrier of 0.50 eV above the electron subband edge, the one-way thermionic current at $n_{\rm pk}$ is 0.04% of $J_{\rm pk}$ at 300 K, and about 1% of the same $J_{\rm pk}$ at 360 K and the same density. Return flow is ignored, which overestimates this path. The result depends strongly on the barrier: lowering it by 0.10 eV at 300 K multiplies the current by $e^{0.10/0.0259}\approx48$, to about 2% of $J_{\rm pk}$, and at a barrier of 0.30 eV the one-way current equals $J_{\rm pk}$. The value 0.50 eV does not follow from the well itself. With a conduction-band offset of 0.35 to 0.5 eV and a field of 1.5 MV/cm, the step at the face where the electron sits is only 0.10 to 0.23 eV above the subband edge, so 0.50 eV presumes a blocking layer or a barrier that rises away from the well. These small figures therefore do not show that leakage is negligible in a real device.

## Beside a real device

Blue InGaN LEDs typically reach their best efficiency at current densities of roughly 1 to 10 A/cm², and good ones exceed 80% internal efficiency. The model's 13 A/cm² and 76% are thus somewhat high in current and low in efficiency, in the direction that a rather large $A$ would produce. Real devices break the assumption of constant coefficients. With the hole mass of 1.5 and the hard walls used above, band filling and screening at 300 K move the peak density by between −4% and +12% and the peak efficiency by at most about 0.02; the partial estimate for 360 K lowers the efficiency by 0.04. Many devices also contain several wells that fill unequally. Each well then sits at a different point of its own curve, and (8) with the total thickness no longer gives the current at the peak. That effect is not sized here. These figures are not limits for a real well, where finite barriers can make the effect of screening much larger. The coefficients themselves are also uncertain: doubling $A$ alone raises the peak density by 41%.

## Computed results

```
Random test, worst relative error in n: 3.8e-07
Random test, worst relative error in eta: 1.8e-14
A = 1.0e+07 s^-1
B = 2.0e-11 cm^3/s
C = 1.0e-30 cm^6/s
Well thickness = 3.0 nm
sqrt(AC) = 3.162e-12 cm^3/s
Q = B/sqrt(AC) = 6.325
Peak density, formula = 3.162e+18 cm^-3
Peak density, numerical search = 3.162e+18 cm^-3
Peak efficiency, formula = 0.7597
Peak efficiency, numerical search = 0.7597
Peak current density, formula = 12.65 A/cm^2
Peak current density, search = 12.65 A/cm^2
Defect rate at peak = 3.162e+25 cm^-3 s^-1
Radiative rate at peak = 2.000e+26 cm^-3 s^-1
Auger rate at peak = 3.162e+25 cm^-3 s^-1
Share of each loss at peak = 0.1201
Table: n/n_pk, n (cm^-3), J (A/cm^2), eta, light/light at peak
   0.1  3.162e+17  0.2496  0.3851  0.01
   0.3  9.487e+17  1.362  0.6351  0.09
   1.0  3.162e+18  12.65  0.7597  1
   3.0  9.487e+18  132.1  0.6549  9
  10.0  3.162e+19  2496  0.3851  100
A doubled: peak density = 4.472e+18 cm^-3
A doubled: peak efficiency = 0.6910
Electron, hole mass = 0.2, 1.5 free-electron masses
Sheet density at peak = 9.487e+11 cm^-2
Band-edge occupation, electrons = 0.355
Band-edge occupation, holes = 0.057
Filling: B(n_pk)/B(low n) = 0.964
Filling: peak n = 3.05e+18 cm^-3, eta = 0.753
Built-in field = 1.50 MV/cm, permittivity = 10
Screening field at n_pk = 0.172 MV/cm
Squared overlap in built-in field = 0.514
Screening: B(n_pk)/B(low n) = 1.104
Screening: peak n = 3.54e+18 cm^-3, eta = 0.778
Both: peak n = 3.38e+18 cm^-3, eta = 0.771
Hole subband spacing in field = 0.148 eV
kT at 300 K = 0.0259 eV
Low-density B(360 K)/B(300 K) = 0.833
Filling at 360 K: peak n = 3.07e+18 cm^-3, eta = 0.719
Leakage barrier = 0.50 eV
Leakage at 300 K = 4.75e-03 A/cm^2, over J_pk = 3.8e-04
Leakage at 360 K = 1.38e-01 A/cm^2, over J_pk = 1.1e-02
```
